# Why a SIMS decay length deepens, broadens and skews implant profiles

## The form of the answer

Suppose that the depth response of secondary-ion mass spectrometry (SIMS) is the same at every depth and contains a single length $L$. Normalised to unit area, it must have the form $R(u)=L^{-1}\rho(u/L)$, where $u$ is the apparent depth minus the true depth and $\rho$ is a pure number. Its mean is then a number times $L$, its variance a number times $L^2$, and its third central moment a number times $L^3$.

Mirror symmetry says which of these numbers can vanish. If $R(u)=R(-u)$, the mean and the third central moment are zero, and of the three only the variance is left. A shift of the mean or an added third central moment therefore needs a response that distinguishes deeper from shallower. The one-sided exponential does so:

$$R(u)=\frac{1}{L}e^{-u/L}\quad(u\ge 0),\qquad R(u)=0\quad(u<0). \tag{1}$$

The numbers turn out to be 1, 1 and 2. The mean shift depends on where the response begins, and a larger third moment does not guarantee a larger skewness coefficient.

## Where the exponential comes from

The sputtering beam mixes atoms within a near-surface layer. Let this layer have thickness $w$ and be fully mixed, and let $N(z)$ be its impurity content per area when the surface has eroded to depth $z$. Eroding by $dz$ brings in $C(z+w)\,dz$ from below, where $C$ is the true profile. It removes a slice of concentration $N/w$, so that

$$\frac{dN}{dz}=C(z+w)-\frac{N}{w}. \tag{2}$$

The signal is proportional to $N/w$. After a thin marker has entered the layer, the source term is zero and $N\propto e^{-z/w}$. The loss is proportional to what remains, which gives an exponential with $L=w$. Real beam mixing is not uniform over a sharply bounded layer, so a measured decay length need not equal the thickness of the altered layer.

Equation (2) also fixes the onset. A marker at depth $z_0$ enters the layer when the surface is at $z_0-w$, so its signal starts early by $w$. The exponential then delays it by $w$ on average, and the mean apparent depth is

$$(z_0-w)+w=z_0 .$$

An ideal mixed layer thus broadens and skews a marker without moving its mean, provided that the marker lies deeper than $w$. In general, if the response begins a distance $a$ before the true depth, the mean shift is $L-a$. The higher central moments do not change, because a constant displacement cancels from deviations about the mean. Equation (1) is the case $a=0$. It applies when the depth scale is aligned so that a marker's signal starts at the marker's true depth.

Following the mixing slice by slice, with 0.01 nm slices and $w=2$ nm, puts the mean of a marker at 10.005 nm back at 10.005 nm, with an onset 1.99 nm early. The variance is 3.98 nm² and the third central moment 15.88 nm³. The continuous model gives 4 and 16; the small deficits come from the finite slices.

## Why the moments add

From here on $a=0$, and $C$ is normalised to unit dose. The response is assumed linear, independent of depth and atom-conserving. The measured profile is

$$M(z)=\int_0^\infty C(z-u)R(u)\,du, \tag{3}$$

with $C=0$ above the surface. This is the probability density of a sum: apparent depth equals true depth plus an independent delay $u$.

For the delay, integration by parts gives $\langle u^n\rangle=nL\langle u^{n-1}\rangle$, because the boundary terms vanish. Starting from $\langle u^0\rangle=1$,

$$\langle u\rangle=L,\qquad \langle u^2\rangle=2L^2,\qquad \langle u^3\rangle=6L^3 .$$

The variance is $2L^2-L^2=L^2$. The third central moment is

$$\langle u^3\rangle-3\langle u^2\rangle\langle u\rangle+2\langle u\rangle^3=(6-6+2)L^3=2L^3 .$$

Now let $p$ and $q$ be the deviations of true depth and delay from their own means. They are independent and average to zero, so

$$\langle(p+q)^2\rangle=\langle p^2\rangle+2\langle p\rangle\langle q\rangle+\langle q^2\rangle=\langle p^2\rangle+\langle q^2\rangle,$$

$$\langle(p+q)^3\rangle=\langle p^3\rangle+3\langle p^2\rangle\langle q\rangle+3\langle p\rangle\langle q^2\rangle+\langle q^3\rangle=\langle p^3\rangle+\langle q^3\rangle .$$

If the true profile has mean $m$, variance $s^2$ and third central moment $k$, the measured values are

$$m'=m+L,\qquad s'^2=s^2+L^2,\qquad k'=k+2L^3. \tag{4}$$

The shape of the implant does not enter the added terms. It needs only to have finite moments.

## When the skewness coefficient rises

The skewness coefficient is $g=k/s^3$. Its measured value is

$$g'=\frac{k+2L^3}{(s^2+L^2)^{3/2}}=\frac{g+2r^3}{(1+r^2)^{3/2}},\qquad r=\frac{L}{s}, \tag{5}$$

where numerator and denominator have been divided by $s^3$. The response raises the numerator, but it also raises the width by which asymmetry is judged. The condition $g'>g$ reads $g+2r^3>g(1+r^2)^{3/2}$, or

$$g<G(r)=\frac{2r^3}{(1+r^2)^{3/2}-1}. \tag{6}$$

For small $r$ the denominator is $3r^2/2$ to leading order, so $G\approx 4r/3$. For large $r$ it approaches $r^3$, so $G\to2$. To see what happens between, put $h=\sqrt{1+r^2}$, for which $dh/dr=r/h$ and $d(h^3)/dr=3rh$. Then

$$\frac{dG}{dr}=\frac{6r^2(h^3-1)-6r^4h}{(h^3-1)^2}=\frac{6r^2\,[h(h^2-r^2)-1]}{(h^3-1)^2}=\frac{6r^2(h-1)}{(h^3-1)^2}>0,$$

since $h^2-r^2=1$. Thus $G$ rises steadily from 0 to 2, and there are three cases:

- For $g\le0$, the coefficient increases for any $L>0$. A negative skewness becomes less negative or changes sign.
- For $0<g<2$, it increases only when $L$ exceeds a critical value.
- For $g\ge2$, it does not increase for any $L$.

A short decay length can therefore lower a positive skewness. The width correction is of order $L^2$, while the added asymmetry is of order $L^3$.

## What happens to the peak and the tail

Substituting $z'=z-u$ in equation (3) gives

$$M(z)=\frac{e^{-z/L}}{L}\int_0^z C(z')e^{z'/L}\,dz' .$$

Differentiating the prefactor gives $-M/L$, and differentiating the upper limit gives $C/L$. Hence

$$L\frac{dM}{dz}=C-M. \tag{7}$$

Take a $C$ that rises to one peak and then falls. Up to that peak, $M(z)$ averages values of $C$ from shallower depths, all smaller than $C(z)$. So $M<C$, and $M$ is still rising when $C$ has reached its maximum. The measured peak lies deeper. There $dM/dz=0$, so $M=C$: the curves cross at the measured peak, on the falling side of $C$, and the measured peak is lower than the true one. It is also the only one. Differentiating (7) at a stationary point gives $L\,d^2M/dz^2=dC/dz<0$, which excludes the minimum that two peaks would need between them.

The tail depends on how steeply the implant itself falls. Beyond the last implanted atom $C=0$, and equation (7) gives $M\propto e^{-z/L}$, a slope of $L\ln10$ of depth per decade. If instead the implant has a long exponential tail $C\propto e^{-z/\ell}$ with $\ell>L$, then well inside that tail

$$M(z)\approx C(z)\int_0^\infty e^{u/\ell}\,\frac{e^{-u/L}}{L}\,du=\frac{C(z)}{1-L/\ell}. \tag{8}$$

The measured slope is then that of the implant. The depth at a given concentration moves by $-\ell\ln(1-L/\ell)=L+L^2/2\ell+\dots$, which is more than $L$ and grows without limit in this formula as $\ell$ approaches $L$. A measured trailing slope is thus a direct value of $L$ where the implant has ended or falls much faster than the response. For a tail with $\ell<L$ it approaches $L$ with depth, slowly when $\ell$ is close to $L$. In every case it is an upper bound on $L$, since $C\ge0$ in equation (7).

## How large: a shallow boron implant

The example has a dose of $10^{14}$ cm⁻², $L=2$ nm, and the bounded profile

$$C(z)=\frac{105}{24\ \mathrm{nm}}\,x^2(1-x)^4,\qquad x=\frac{z}{24\ \mathrm{nm}},\qquad 0\le x\le1 .$$

This beta density has $\langle x\rangle=3/8$, $\langle x^2\rangle=1/6$ and $\langle x^3\rangle=1/12$. In nanometres, $m=9$, $s^2=96-81=15$ and $k=1152-3(96)(9)+2(9)^3=18$. Equation (4) gives

$$m'=9+2=11,\qquad s'^2=15+4=19,\qquad k'=18+16=34 .$$

Direct numerical convolution reproduces these values. The standard deviation grows from 3.87 to 4.36 nm, and the skewness from 0.310 to $34/19^{3/2}=0.411$. Here $r=0.516$ and $G=0.647$, which exceeds 0.310, so a rise is expected.

Two comparisons show the other outcome:

- With the same implant and $L=0.5$ nm, $G$ is only 0.171, and the skewness falls slightly, from 0.310 to 0.306. The critical decay length is 0.912 nm, both from equation (6) and from direct convolution.
- With $L=2$ nm again, let 10% of the dose follow a profile of the same shape stretched to 48 nm, as a crude channelling tail. The true skewness is then 1.39, above $G=0.497$, and the measured value drops to 1.22. The third central moment still rises by 16 nm³, from 192.4 to 208.4 nm³.

The peak of the original implant moves from 8.00 to 9.96 nm. Its concentration falls from $9.60\times10^{19}$ to $8.83\times10^{19}$ cm⁻³, a loss of 8% relative to the true peak. The depth at $10^{18}$ cm⁻³ suffers more: it moves from 20.8 to 25.3 nm, a shift of 4.4 nm, or more than twice $L$. The measured depth lies beyond 24 nm, where the model contains no boron, so all the signal there comes from delayed atoms. The slope in that region is 4.61 nm per decade.

## What the simple response leaves out

**Early onset.** Of the corrections worked out here, this one changes the mean most. For the example in a fully mixed 2 nm layer, the mean shift is 0.008 nm instead of 2 nm. It is not zero because atoms from the first 2 nm are already in the layer at the start and cannot appear early by the full $w$. The variance from the slice calculation is 18.86 nm², of which the finite slices account for a deficit of about 0.02 nm². It is close to the 19 nm² of the simple rule. The measured peak then lies at 7.95 nm, so its move to 9.96 nm also depends on the alignment $a=0$.

**Leading edge and symmetric blur.** Add an independent exponential advance of mean $\lambda=0.8$ nm and a Gaussian blur of standard deviation 1 nm. The advance subtracts $\lambda$ from the mean and $2\lambda^3$ from the third moment, and both terms add to the variance:

$$m'=9+2-0.8=10.2\ \mathrm{nm},\qquad s'^2=15+4+0.64+1=20.64\ \mathrm{nm}^2 .$$

The standard deviation becomes 4.54 nm and the skewness 0.352, still above the true 0.310. These values include the 0.3% of the signal that the advance and blur place above the surface; without it the skewness is 0.38.

**Initial sputter transient.** If the first 1.5 nm erodes twice as fast as the rest, deeper atoms arrive early by the time needed to erode 0.75 nm at the later, steady rate. Setting a linear depth scale from a final 60 nm crater stretches the result slightly. The net shift of the true mean is −0.64 nm, opposite in sign to the delay.

**Background.** A constant $10^{16}$ cm⁻³ over a 60 nm scan adds only 0.06% to the dose, since $10^{16}\times60\times10^{-7}=6\times10^{10}$ cm⁻². It moves the measured mean by 0.01 nm. Yet it raises the third central moment from 34.0 to 47.7 nm³ and the skewness from 0.411 to 0.559, because distant counts are weighted by the cube of their distance. This error is nearly as large as the $2L^3=16$ nm³ being sought.

**Comparison with practice.** The mean depth is roughly that of a 2 keV boron implant in silicon, but the model profile is narrower: its standard deviation is 0.43 of the mean depth, while that of a real implant at this energy is expected to be more than half of it. A real implant therefore has a smaller $r$, and the rise in skewness found here need not carry over to it. The 2 nm decay length is a round illustrative value; the actual one depends on the beam and must be measured. The 0.5 nm case is chosen to show the effect of a much sharper response. The transient and background are sizing choices, not data for a particular instrument. The peak holds 0.19% boron per silicon atom, which makes a linear dependence on boron content plausible; it does not remove the changes in ion yield and sputter rate near the surface. Real implants in crystalline silicon usually have a channelling tail rather than a sharp end. The 4.4 nm shift therefore belongs to this bounded profile and to the alignment $a=0$; with the early onset of a fully mixed layer it is about 2.4 nm. For a long tail, equation (8) is the better guide, with $a$ subtracted from its shift.

## What to do about it

**Measure the response on a thin marker** in the same matrix, with the same beam species, energy and angle. The trailing slope gives $L$ once it has become constant, well below the marker's peak and still above the background; nearer the peak, blur makes the decay look slower. If the marker's true depth is known independently, the displacement of its mean gives the combined shift, which is $L-a$ for the simple response. Subtract this shift from the implant's mean, not $L$ alone. The marker should lie near the implant's mean depth, because a sputter transient adds a part that varies with depth: for the transient and crater scale above, it is −0.63 nm at 10 nm but −0.38 nm at 30 nm. If the depth scale has already been offset by a constant to put the marker's mean at its true depth, the shift has been removed and should not be subtracted again. Multiplying the scale by a factor instead removes the shift only at the marker's own depth.

**Remove the background before taking moments**, and check how the third moment changes with the end of the integration range. If the depth scale is not stretched, the variance can then be corrected by subtracting $L^2$, plus any symmetric and leading-edge terms found on the marker. A stretched scale must be corrected first: the transient and crater scale above enlarge the measured variance by about 2.5%. Correct the third central moment first and form the skewness afterwards, because the coefficients themselves do not add.

**Repeat the profile at a second beam energy** if the model is in doubt. With all else fixed, the difference in variance should equal the difference in $L^2$. For the two decay lengths above it is $19.00-15.25=3.75$ nm², equal to $2^2-0.5^2$. A disagreement can mean that another contribution has changed, that the response is not the assumed exponential, or that part of the implant lay inside the mixed layer at the start. For the example in fully mixed layers of these two thicknesses, this last effect lowers the difference to 3.63 nm².

**Prefer a forward fit to direct inversion.** Equation (7) gives $C=M+L\,dM/dz$, which is exact for noiseless data in this model. With independent errors of standard deviation $\epsilon$ at each point and spacing $d$, the central difference $(M_{+}-M_{-})/2d$ has error $\sqrt2\,\epsilon/2d=\epsilon/(\sqrt2\,d)$. The derivative term then carries an error $L\epsilon/(\sqrt2\,d)$, which exceeds $\epsilon$ once $d<L/\sqrt2$. Convolving a trial implant with the measured response and fitting the result to the data avoids this differentiation. The fit still cannot recover detail that the response has reduced below the noise.

The main calculated values are collected in the numerical output below.

## Calculated quantities

```
Input dose: 1.0e+14 cm^-2; profile end: 24.0 nm
Input decay length: 2.00 nm; short one: 0.50 nm
Ratio decay length / true standard deviation: 0.5164
True mean: 9.0000 nm; variance: 15.0000 nm^2
True std dev: 3.8730 nm; third moment: 18.0000 nm^3
True skewness: 0.3098
Measured mean: 11.0000 nm; variance: 19.0000 nm^2
Measured std dev: 4.3589 nm; third moment: 34.0000 nm^3
Measured skewness: 0.4105
Short-decay mean: 9.5000 nm; variance: 15.2500 nm^2
Short-decay std dev: 3.9051 nm; third moment: 18.2500 nm^3
Short-decay skewness: 0.3064
Tailed true mean: 9.9000 nm; variance: 26.7900 nm^2
Tailed true std dev: 5.1759 nm; third moment: 192.4380 nm^3
Tailed true skewness: 1.3878
Tailed measured mean: 11.9000 nm; variance: 30.7900 nm^2
Tailed measured std dev: 5.5489 nm; third moment: 208.4380 nm^3
Tailed measured skewness: 1.2200
Skewness threshold G, implant, decay 2 nm: 0.6471
Skewness threshold G, short decay: 0.1714
Skewness threshold G, tailed implant: 0.4971
Critical decay length, direct convolution: 0.91237 nm
Critical decay length, from G: 0.91237 nm
Largest moment shift, order 60 to 100: 4.1e-13 (nm powers)
True peak: 8.000 nm, 9.6022e+19 cm^-3
Measured peak: 9.957 nm, 8.8270e+19 cm^-3
True depth at 1e+18 cm^-3: 20.833 nm
Measured depth at 1e+18 cm^-3: 25.281 nm
Shift of that depth: 4.449 nm
Trailing slope beyond the implant: 4.6052 nm per decade
Mixed layer, marker: depth 10.005 nm, mean 10.005 nm
Mixed layer, marker: onset early by 1.990 nm
Mixed layer, marker: variance 3.9800 nm^2
Mixed layer, marker: third moment 15.8802 nm^3
Mixed layer, implant: mean shift 0.0082 nm
Mixed layer, implant: variance 18.8585 nm^2
Fuller response inputs: leading 0.80 nm, Gaussian 1.00 nm
Fuller response: mean 10.2000 nm, std dev 4.5431 nm
Fuller response: skewness 0.3517
Transient inputs: first 1.5 nm eroded 2.0 times faster
Transient: mean shift -0.6442 nm (scan 60 nm)
Background input: 1.0e+16 cm^-3 over 60 nm
With background: mean 11.0114 nm, std dev 4.4028 nm
With background: third moment 47.6838 nm^3, skewness 0.5587
Scan end alone: third moment change -7.53e-06 nm^3
Peak boron per silicon atom: 0.192 %
```
